# Relative Silicon Absorption from Photoluminescence with an Iterated Self-Absorption Correction: a program that tests the result

```python
"""
Result under test: photoluminescence (PL) of a planar slab with uniform
quasi-Fermi splitting obeys
    S(E) ~ A(x) E^2 / (exp((E-mu)/kT)-1),  x = alpha*W,
    A(x) = (1-R)(1-exp(-x))/(1-R exp(-x)),
and, given x at ONE anchor energy, the iteration x <- Y*x/A(x) recovers the
relative absorption spectrum, where Y is the anchored, thermally corrected PL.
Symbols: E photon energy (eV), mu quasi-Fermi splitting (eV), T temperature (K),
alpha band-to-band absorption (1/cm), W thickness (cm), R face reflectance,
s = dlnA/dlnx (elasticity), 1/s = error gain.
The silicon-like material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

K_EV = const.k / const.e
T = 300.0
KT = K_EV * T
MU = 0.60
W = 180e-4
INDEX = 3.5
R = ((INDEX - 1) / (INDEX + 1))**2
GAP, PHONON, STRENGTH = 1.12, 0.058, 8000.0
N_PHONON = 1 / np.expm1(PHONON / KT)


def alpha_model(E):
    """One-phonon indirect absorption, 1/cm."""
    absorb = np.maximum(E - GAP + PHONON, 0)**2 * N_PHONON
    emit = np.maximum(E - GAP - PHONON, 0)**2 * (N_PHONON + 1)
    return STRENGTH * (absorb + emit)


def radiance(E, mu, temperature):
    """Photons / (m^2 s sr J) from a perfectly absorbing body."""
    joule = E * const.e
    bose = 1 / np.expm1((E - mu) / (K_EV * temperature))
    return 2 * joule**2 / (const.h**3 * const.c**2) * bose


def ray_signal(E, alpha, refl=R, alpha_free=0.0, profile=None,
               stretch=1.0, nodes=40):
    """Depth quadrature and explicit reflection sum; no closed form for A."""
    u, w = np.polynomial.legendre.leggauss(nodes)
    z, w = W * (u + 1) / 2, W * w / 2
    r = np.broadcast_to(refl, E.shape)[:, None]
    total = ((alpha + alpha_free) * stretch)[:, None]
    escape = 0.0
    for trip in range(25):
        up = np.exp(-total * (z + 2 * trip * W))
        down = np.exp(-total * (2 * W - z + 2 * trip * W))
        escape = escape + r**(2 * trip) * (up + r * down)
    source = np.ones_like(z) if profile is None else profile(z)
    emitted = (1 - r[:, 0]) * alpha * stretch * (escape @ (w * source))
    return emitted * radiance(E, MU, T)


def absorptivity(x):
    return -(1 - R) * np.expm1(-x) / (1 - R * np.exp(-x))


def elasticity(x):
    t = np.exp(-x)
    return x * t * (1 - R) / ((1 - t) * (1 - R * t))


def iterate(Y, max_steps=5000):
    history = [np.array(Y, dtype=float)]
    for _ in range(max_steps):
        x = history[-1]
        history.append(Y * x / absorptivity(x))
        if np.max(np.abs(history[-1] / x - 1)) < 1e-12:
            break
    return history


def thermal_removal(E, counts, anchor, x_anchor, temperature=T):
    y = counts * np.exp((E - E[anchor]) / (K_EV * temperature)) / E**2
    return absorptivity(x_anchor) * y / y[..., anchor:anchor + 1]


def recover(E, counts, anchor, x_anchor, temperature=T):
    Y = thermal_removal(E, counts, anchor, x_anchor, temperature)
    assert np.all((Y > 0) & (Y < 1 - R)), "no root: absorptivity too large"
    history = iterate(Y)
    assert np.max(np.abs(history[-1] / history[-2] - 1)) < 1e-12
    return history[-1]


# Microscopic phonon-assisted rates from band and phonon occupations.
def band_rates(E, mu):
    theta = (np.arange(400) + 0.5) * np.pi / 400
    level_n, level_p = (GAP + mu) / 2, (GAP - mu) / 2
    upward = downward = 0.0
    for sign in (1, -1):
        room = E - GAP + sign * PHONON
        if room <= 0:
            continue
        electron = room * (1 - np.cos(theta)) / 2
        hole = room - electron
        joint = (room * np.sin(theta) / 2)**2 * np.pi / 400
        fc = 1 / (1 + np.exp((GAP + electron - level_n) / KT))
        fv = 1 / (1 + np.exp((-hole - level_p) / KT))
        n_up = N_PHONON if sign == 1 else N_PHONON + 1
        n_down = N_PHONON + 1 if sign == 1 else N_PHONON
        upward += n_up * np.sum(joint * fv * (1 - fc))
        downward += n_down * np.sum(joint * fc * (1 - fv))
    return downward, upward - downward


for energy in (1.09, 1.15, 1.25):
    emission, net = band_rates(energy, 1.05)
    assert np.isclose(emission / net, 1 / np.expm1((energy - 1.05) / KT),
                      rtol=1e-8)
    net_low = band_rates(energy, MU)[1]
    assert np.isclose(STRENGTH * net_low * 8 / np.pi, alpha_model(energy),
                      rtol=1e-3)  # small band occupations remain

# Radiance prefactor and power of E: integrated energy flux of a black body.
flux = np.pi * quad(lambda u: u * KT * const.e * radiance(u * KT, 0.0, T)
                    * KT * const.e, 0, 60)[0]
assert np.isclose(flux, const.Stefan_Boltzmann * T**4, rtol=1e-6)

# Refraction of a narrow cone cancels the internal factor index^2.
outside = 0.01
inside = np.arcsin(np.sin(outside) / INDEX)
assert np.isclose((1 - np.cos(inside)) / (1 - np.cos(outside)),
                  1 / INDEX**2, rtol=1e-4)

# Synthetic spectrum and slab emission test.
E = np.round(1.08 + 0.005 * np.arange(37), 3)
ANCHOR = int(np.argmin(np.abs(E - 1.18)))
LOW = int(np.argmin(np.abs(E - 1.10)))
HIGH = int(np.argmin(np.abs(E - 1.25)))
alpha_true = alpha_model(E)
x_true = alpha_true * W
signal = ray_signal(E, alpha_true)
emissivity = signal / radiance(E, MU, T)
assert np.allclose(emissivity, absorptivity(x_true), rtol=1e-10)
node_shift = np.max(np.abs(ray_signal(E, alpha_true, nodes=20) / signal - 1))
assert node_shift < 1e-10

# Coherent slab absorptivity, averaged over the round-trip phase.
phase = np.exp(2j * np.pi * np.arange(512) / 512)
for x in (0.05, 0.5, 2.0):
    t = np.exp(-x)
    reflected = R * np.abs((1 - t * phase) / (1 - R * t * phase))**2
    transmitted = (1 - R)**2 * t / np.abs(1 - R * t * phase)**2
    assert np.isclose(np.mean(1 - reflected - transmitted),
                      absorptivity(x), rtol=1e-10)

# Weak-absorption expansion: the remainder must be third order in x.
for x in (1e-2, 1e-3):
    series = x * (1 - x * (1 + R) / (2 * (1 - R)))
    assert abs(absorptivity(x) - series) < 2 * x**3

# Monotone convergence to the algebraic root, and divergence without a root.
x_test = np.array([0.001, 0.1, 1.0, 2.0, 4.0])
Y_test = absorptivity(x_test)
path = np.array(iterate(Y_test))
root = np.log((1 - R - R * Y_test) / (1 - R - Y_test))
assert np.allclose(path[-1], root, rtol=1e-9)
assert np.all(np.diff(path, axis=0) > -1e-11)
assert iterate(np.array([1.01 * (1 - R)]), 2000)[-1][0] > 1e6

# Noise-free recovery: input is the ray-summed signal, not A(x).
x0 = x_true[ANCHOR]
relative_true = x_true / x0
x_clean = recover(E, signal, ANCHOR, x0)
assert np.allclose(x_clean / x0, relative_true, rtol=1e-6)
Y_clean = thermal_removal(E, signal, ANCHOR, x0)
relative_raw = Y_clean / Y_clean[ANCHOR]
history = np.array(iterate(Y_clean))
steps = np.array([np.argmax(np.abs(history[:, i] / x_true[i] - 1) < 1e-3)
                  for i in range(len(E))])
ratio_seen = ((history[26, HIGH] - history[-1, HIGH])
              / (history[25, HIGH] - history[-1, HIGH]))
s = elasticity(x_true)
assert np.isclose(ratio_seen, 1 - s[HIGH], rtol=2e-3)

# A different anchor gives another absorption spectrum with the same PL shape.
x_other = recover(E, signal, ANCHOR, 1.05 * x0)
signal_other = ray_signal(E, x_other / W)
assert np.allclose(signal_other / signal_other[ANCHOR],
                   signal / signal[ANCHOR], rtol=1e-6)
assert abs(x_other[HIGH] / x_other[ANCHOR] / relative_true[HIGH] - 1) > 0.03

# Counting noise: one spectrum and an ensemble at three energies.
PEAK_COUNTS = 1e6
expected = signal * PEAK_COUNTS / signal.max()
rng = np.random.default_rng(12345)
x_noisy = recover(E, rng.poisson(expected).astype(float), ANCHOR, x0)
relative_noisy = x_noisy / x0
sigma = np.sqrt(1 / expected + 1 / expected[ANCHOR]) / s
others = np.arange(len(E)) != ANCHOR
assert np.max(np.abs(np.log(x_noisy / x_true) / sigma)[others]) < 4
pick = [LOW, ANCHOR, HIGH]
probe = E[pick]
draws = rng.poisson(expected[pick], size=(4000, 3)).astype(float)
spread = np.std(np.log(recover(probe, draws, 1, x0)), axis=0)
# 4000 draws leave about 1.1 percent sampling error in a standard deviation
assert np.allclose(spread[[0, 2]], sigma[[LOW, HIGH]], rtol=0.07)

# Sensitivities by finite changes of the inversion inputs.
x_warm = recover(probe, signal[pick], 1, x0, T + 0.01)
law_warm = -(probe - probe[1]) * 0.01 / (KT * T) / s[pick]
assert np.allclose(np.log(x_warm / x_true[pick])[[0, 2]],
                   law_warm[[0, 2]], rtol=0.01)
x_shift = recover(probe, signal[pick], 1, x0 * 1.0001)
change = np.log(x_shift / x_shift[1] / relative_true[pick]) / np.log(1.0001)
assert np.allclose(change[[0, 2]], (s[ANCHOR] / s[pick] - 1)[[0, 2]],
                   rtol=0.01)

# Diffusion profile: front excitation, no recombination at the rear face.
DIFFUSION = 1000e-4
cells = 400
step2 = (W / cells / DIFFUSION)**2
matrix = (np.diag(np.full(cells, -2 - step2)) + np.diag(np.ones(cells - 1), 1)
          + np.diag(np.ones(cells - 1), -1))
matrix[-1, -2] = 2
right = np.zeros(cells)
right[0] = -1
rear_density = np.linalg.solve(matrix, right)[-1]
assert np.isclose(rear_density, 1 / np.cosh(W / DIFFUSION), rtol=1e-6)


def percent_error(data, x_anchor=x0, temperature=T):
    x = recover(probe, data, 1, x_anchor, temperature)
    return 100 * (x / x[1] / relative_true[pick] - 1)[[0, 2]]


alpha_probe = alpha_true[pick]
FREE = 0.03
FWHM = 0.003
width = FWHM / np.sqrt(8 * np.log(2))
nodes_h, weights_h = np.polynomial.hermite.hermgauss(15)
blurred = sum(w * ray_signal(probe + np.sqrt(2) * width * h,
                             alpha_model(probe + np.sqrt(2) * width * h))
              for h, w in zip(nodes_h, weights_h)) / np.sqrt(np.pi)
index_real = 3.55 + 0.3 * (probe - 1.18)
refl_real = ((index_real - 1) / (index_real + 1))**2
stretch = 1 / np.sqrt(1 - (np.sin(np.radians(30)) / INDEX)**2)
effects = {
    "splitting falls with depth": percent_error(ray_signal(
        probe, alpha_probe,
        profile=lambda z: np.cosh((W - z) / DIFFUSION)
        / np.cosh(W / DIFFUSION))),
    "free-carrier absorption": percent_error(ray_signal(
        probe, alpha_probe, alpha_free=FREE)),
    "assumed T 1 K too high": percent_error(signal[pick], temperature=T + 1),
    "anchor 5 % too high": percent_error(signal[pick], x_anchor=1.05 * x0),
    "index 3.55+0.3(E-1.18)": percent_error(ray_signal(
        probe, alpha_probe, refl=refl_real)),
    "resolution 3 meV FWHM": percent_error(blurred),
    "ray at 30 deg outside": percent_error(ray_signal(
        probe, alpha_probe, stretch=stretch)),
}


def rms(values):
    return 100 * np.sqrt(np.mean((values / relative_true - 1)**2))


print(f"T = {T:.0f} K, kT = {1e3*KT:.3f} meV, splitting = {MU:.2f} eV")
print(f"thickness = {W*1e4:.0f} um, index = {INDEX:.2f}, R = {R:.4f}")
print(f"gap = {GAP:.3f} eV, phonon = {1e3*PHONON:.1f} meV, N = {N_PHONON:.4f}")
print(f"absorption strength C = {STRENGTH:.0f} 1/(cm eV^2)")
print(f"anchor: E0 = {E[ANCHOR]:.3f} eV, alpha = {alpha_true[ANCHOR]:.3f} 1/cm")
print(f"anchor: x0 = {x0:.4f}, A(x0) = {absorptivity(x0):.4f}")
print(f"energy grid: {E[0]:.2f} to {E[-1]:.2f} eV, {len(E)} points")
print(f"PL peak on grid = {E[np.argmax(signal)]:.3f} eV, {PEAK_COUNTS:.0f} counts")
peak_radiance = signal.max() * const.e / 1e4
print(f"peak radiance = {peak_radiance:.3e} photons/(cm^2 s sr eV)")
print("E(eV) alpha(1/cm) x=alpha*W Y expected_counts")
rows = [int(np.argmin(np.abs(E - v))) for v in (1.08, 1.10, 1.14, 1.18, 1.22, 1.25, 1.26)]
for i in rows:
    print(f"{E[i]:.2f} {alpha_true[i]:.3f} {x_true[i]:.4f} "
          f"{Y_clean[i]:.4f} {expected[i]:.0f}")
print("alpha/alpha(E0): E(eV) true uncorrected clean noisy sigma(%)")
for i in rows:
    error = 0.0 if i == ANCHOR else 100 * sigma[i]
    print(f"{E[i]:.2f} {relative_true[i]:.4f} {relative_raw[i]:.4f} "
          f"{x_clean[i]/x0:.4f} {relative_noisy[i]:.4f} {error:.2f}")
print("E(eV) s gain=1/s steps_to_0.1%")
for i in rows:
    print(f"{E[i]:.2f} {s[i]:.4f} {1/s[i]:.3f} {steps[i]}")
print("iterates x_k at 1.25 eV: " + ", ".join(
    f"x{k}={history[k, HIGH]:.4f}" for k in (0, 1, 2, 3, 5, 10, 20)))
print(f"convergence ratio at 1.25 eV: seen {ratio_seen:.4f}, 1-s {1-s[HIGH]:.4f}")
print(f"rms error: uncorrected {rms(relative_raw):.2f} %, "
      f"noisy corrected {rms(relative_noisy):.2f} %")
print(f"rms error, noise-free corrected = {rms(x_clean/x0):.1e} %")
print(f"ensemble spread at 1.25 eV = {100*spread[2]:.3f} %, "
      f"law {100*sigma[HIGH]:.3f} %")
print("neglected effect: error of relative alpha at 1.10, 1.25 eV (%)")
for name, values in effects.items():
    print(f"{name}: {values[0]:+.3f}, {values[1]:+.3f}")
drop = 1e3 * KT * np.log(np.cosh(W / DIFFUSION))
print(f"diffusion length = {DIFFUSION*1e4:.0f} um, splitting drop = {drop:.3f} meV")
print(f"free-carrier alpha = {FREE:.3f} 1/cm; oblique path factor = {stretch:.4f}")
fringe = 1e3 * const.h * const.c / const.e / (2 * INDEX * W * 1e-2)
print(f"fringe spacing = {fringe:.3f} meV; resolution = {1e3*FWHM:.1f} meV")
print(f"largest dropped Bose term = {np.exp(-(E[0]-MU)/KT):.2e}")
print(f"depth quadrature shift, 20 to 40 nodes = {node_shift:.1e}")
print("verified")
```

Printed output:

```
T = 300 K, kT = 25.852 meV, splitting = 0.60 eV
thickness = 180 um, index = 3.50, R = 0.3086
gap = 1.120 eV, phonon = 58.0 meV, N = 0.1187
absorption strength C = 8000 1/(cm eV^2)
anchor: E0 = 1.180 eV, alpha = 13.255 1/cm
anchor: x0 = 0.2386, A(x0) = 0.1939
energy grid: 1.08 to 1.26 eV, 37 points
PL peak on grid = 1.115 eV, 1000000 counts
peak radiance = 4.005e+12 photons/(cm^2 s sr eV)
E(eV) alpha(1/cm) x=alpha*W Y expected_counts
1.08 0.308 0.0055 0.0055 435882
1.10 1.371 0.0247 0.0241 913203
1.14 5.776 0.1040 0.0946 818795
1.18 13.255 0.2386 0.1939 382760
1.22 39.487 0.7108 0.4146 186194
1.25 79.948 1.4391 0.5691 84070
1.26 97.395 1.7531 0.6039 61569
alpha/alpha(E0): E(eV) true uncorrected clean noisy sigma(%)
1.08 0.0232 0.0284 0.0232 0.0232 0.22
1.10 0.1034 0.1244 0.1034 0.1036 0.20
1.14 0.4358 0.4878 0.4358 0.4356 0.22
1.18 1.0000 1.0000 1.0000 1.0000 0.00
1.22 2.9790 2.1382 2.9790 2.9741 0.51
1.25 6.0316 2.9350 6.0316 6.0939 1.14
1.26 7.3479 3.1146 7.3479 7.2859 1.62
E(eV) s gain=1/s steps_to_0.1%
1.08 0.9948 1.005 1
1.10 0.9771 1.023 1
1.14 0.9089 1.100 2
1.18 0.8088 1.236 4
1.22 0.5593 1.788 8
1.25 0.3337 2.997 16
1.26 0.2683 3.727 21
iterates x_k at 1.25 eV: x0=0.5691, x1=0.8908, x2=1.0860, x3=1.2088, x5=1.3391, x10=1.4261, x20=1.4388
convergence ratio at 1.25 eV: seen 0.6663, 1-s 0.6663
rms error: uncorrected 25.56 %, noisy corrected 0.40 %
rms error, noise-free corrected = 2.5e-07 %
ensemble spread at 1.25 eV = 1.138 %, law 1.141 %
neglected effect: error of relative alpha at 1.10, 1.25 eV (%)
splitting falls with depth: -0.018, +0.454
free-carrier absorption: -0.007, +0.055
assumed T 1 K too high: +1.058, -2.625
anchor 5 % too high: -0.855, +7.976
index 3.55+0.3(E-1.18): +0.213, -2.061
resolution 3 meV FWHM: -0.205, -0.133
ray at 30 deg outside: +0.178, -1.449
diffusion length = 1000 um, splitting drop = 0.417 meV
free-carrier alpha = 0.030 1/cm; oblique path factor = 1.0104
fringe spacing = 0.984 meV; resolution = 3.0 meV
largest dropped Bose term = 8.64e-09
depth quadrature shift, 20 to 40 nodes = 1.4e-15
verified
```
